\section*{Full Configuration Interaction for a Donor Holding Two Electrons}

\section{Two electrons in one orbital}

Let a donor of charge $+e$ hold two electrons, both in the orbital $\phi(r)=\sqrt{\zeta^3/\pi}\,e^{-\zeta r}$. This centre is the negative donor D$^-$. A double donor has core charge $2e$ and is a different problem.

The band is isotropic and parabolic with mass $m^*$, and the crystal screens with its static relative permittivity $\varepsilon$. Lengths are in $a^*=4\pi\varepsilon_0\varepsilon\hbar^2/(m^*e^2)$ and energies in $\mathrm{Ha}^*=\hbar^2/(m^*a^{*2})=2\,\mathrm{Ry}^*$. Then
\begin{equation}
H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2-\frac{Z}{r_1}-\frac{Z}{r_2}+\frac1{r_{12}},\qquad Z=1 .
\end{equation}

Each electron has kinetic energy $\zeta^2/2$ and attraction $-\zeta$. For the repulsion, the density $\rho=\zeta^3e^{-2\zeta r}/\pi$ produces the potential
\begin{equation}
\Phi(r)=\frac1r-e^{-2\zeta r}\Big(\frac1r+\zeta\Big).
\end{equation}
Indeed $(r\Phi)''/r=-4\zeta^3e^{-2\zeta r}=-4\pi\rho$, $\Phi$ is finite at the origin, and it tends to $1/r$ far away. Hence
\begin{equation}
\int\!\rho\,\Phi\,d^3r=\zeta-4\zeta^3\!\int_0^\infty\!(r+\zeta r^2)e^{-4\zeta r}dr
=\zeta-\frac{\zeta}{4}-\frac{\zeta}{8}=\frac{5\zeta}{8}.
\end{equation}
The total $E=\zeta^2-2\zeta+\frac58\zeta$ is lowest at $\zeta=11/16$, where $E=-121/256\,\mathrm{Ha}^*=-0.945\,\mathrm{Ry}^*$.

A neutral donor with the other electron at rest far away has $-1\,\mathrm{Ry}^*$, so this trial state does not bind. Freeing the orbital's shape does not cure it: a restricted Hartree--Fock calculation with 18 $s$ Gaussians gives $-0.9759\,\mathrm{Ry}^*$. One shared orbital cannot be compact for one electron and extended for the other.

\section{Which pair functions are needed}

The repair is to let the pair function depend on both radii separately and on the angle $\theta_{12}$ between the position vectors. Nothing more is needed for the ground state. Replacing a real wavefunction by its modulus does not raise its energy, so the ground state can be taken positive. It is then unique, hence unchanged by rotations and by exchange of the electrons: a spin singlet with $L=0$. A rotation-invariant function of two vectors depends on $r_1,r_2,\theta_{12}$ alone and can be expanded in Legendre polynomials:
\begin{equation}
\Psi=\sum_{l}\sum_{ab}c^{\,l}_{ab}\,g^l_a(r_1)g^l_b(r_2)\,
\frac{\sqrt{2l+1}}{4\pi}P_l(\cos\theta_{12}),\qquad c^{\,l}_{ab}=c^{\,l}_{ba}.
\end{equation}
The prefactor normalises the angular part, because the average of $P_l^2$ over directions is $1/(2l+1)$. By the addition theorem $P_l(\cos\theta_{12})$ is a sum of products $Y_{lm}(1)Y^*_{lm}(2)$, so each electron has angular momentum $l$.

The radial functions are $g_\alpha=N_\alpha r^le^{-\alpha r^2}$. A Gaussian has neither the cusp at the core nor the exponential tail, so a wide range of exponents must supply both. In return, every integral is elementary. An exponent $\alpha$ in these units is $\alpha/a^{*2}$ in the crystal, so one set serves every isotropic donor.

Full configuration interaction means that all symmetric pairs from the chosen radial sets are kept. By the variational principle the energy is an upper bound; it is not exact, because the sets are finite. Measured from the exact neutral energy $-1\,\mathrm{Ry}^*$, the binding is then a lower bound. Subtracting an approximate neutral energy would lose that property.

\section{One-electron integrals}

With $x=pr^2$,
\begin{equation}
M(n,p)=\int_0^\infty r^ne^{-pr^2}dr=\frac{\Gamma\big(\frac{n+1}2\big)}{2p^{(n+1)/2}} .
\end{equation}
Normalisation requires $N_\alpha^{-2}=M(2l+2,2\alpha)$. For the kinetic energy let $f=r^le^{-\beta r^2}$, so that $f'=(l/r-2\beta r)f$. Differentiating again,
\begin{align}
f''+\frac2rf'-\frac{l(l+1)}{r^2}f
&=\Big[\Big(\frac lr-2\beta r\Big)^2-\frac l{r^2}-2\beta+\frac{2l}{r^2}-4\beta-\frac{l(l+1)}{r^2}\Big]f\nonumber\\
&=\big[4\beta^2r^2-2\beta(2l+3)\big]f ,
\end{align}
since the $1/r^2$ terms cancel. With $p=\alpha+\beta$, the overlap, kinetic and $1/r$ integrals are
\begin{align}
S_{\alpha\beta}&=N_\alpha N_\beta M(2l+2,p),\qquad
A_{\alpha\beta}=N_\alpha N_\beta M(2l+1,p),\\
T_{\alpha\beta}&=N_\alpha N_\beta\big[\beta(2l+3)M(2l+2,p)-2\beta^2M(2l+4,p)\big].
\end{align}
The one-electron matrix is $h=T-ZA$.

\section{The repulsion as a finite sum}

The expansion $1/r_{12}=\sum_k (r_<^k/r_>^{k+1})P_k(\cos\theta_{12})$ separates angles from radii. Between partial waves $l$ and $l'$ the angular factor is
\begin{equation}
B^k_{ll'}=\sqrt{(2l+1)(2l'+1)}\;\frac12\int_{-1}^1P_l(x)P_k(x)P_{l'}(x)\,dx .
\end{equation}
It vanishes unless $|l-l'|\le k\le l+l'$ and $l+l'+k$ is even. We may therefore write $l+l'-k=2n$ with integer $n\ge0$.

Let $p$ be the sum of the two exponents belonging to electron 1 and $q$ the sum for electron 2. Where $r_1>r_2$, the $r_1$ integrand is $r_1^{2+l+l'-k-1}e^{-pr_1^2}=r_1^{2n+1}e^{-pr_1^2}$. The odd power makes the integral elementary. Setting $x=r_1^2$ and integrating by parts $n$ times,
\begin{equation}
\int_{r_2}^\infty r_1^{2n+1}e^{-pr_1^2}dr_1
=\frac{n!}{2p^{n+1}}e^{-pr_2^2}\sum_{j=0}^n\frac{(pr_2^2)^j}{j!}.
\end{equation}
The remaining $r_2$ integral has the factor $r_2^{2+l+l'+k+2j}e^{-(p+q)r_2^2}$. The region $r_2>r_1$ gives the same with $p$ and $q$ exchanged, so
\begin{equation}
R^k=\sum_{j=0}^n\frac{n!}{2\,j!}\big(p^{\,j-n-1}+q^{\,j-n-1}\big)M(l+l'+k+2+2j,\;p+q).
\end{equation}
For $l=l'=k=0$ this is $R^0=\sqrt\pi/(8pq\sqrt{p+q})$. With all four exponents equal to $\alpha$, $p=q=2\alpha$ and multiplication by $N_\alpha^4=128\alpha^3/\pi$ gives $2\sqrt{\alpha/\pi}$, the mutual repulsion of two equal Gaussian clouds.

\section{The matrix to diagonalise}

Neighbouring Gaussians overlap strongly. Diagonalise $S=U\sigma U^{T}$ for each $l$ and use the orthonormal combinations $\chi_a=\sum_\mu g_\mu X_{\mu a}$ with $X=U\sigma^{-1/2}$. From here on, $h$ refers to these functions, and $V_{ab,cd}$ is the repulsion $\sum_kB^kR^k$, including normalisation factors, transformed in all four indices. Electron 1 goes from $c$ to $a$ and electron 2 from $d$ to $b$.

The symmetric pairs are $\nu_{ab}(|ab\rangle+|ba\rangle)$ with $a\le b$, where $\nu_{ab}=1/\sqrt2$ for $a\ne b$ and $\nu_{aa}=1/2$. The four cross terms of the repulsion are equal in twos, because relabelling both electrons changes nothing:
\begin{equation}
\begin{aligned}
H_{ab,cd}=2\nu_{ab}\nu_{cd}\big[&\delta_{ll'}(h_{ac}\delta_{bd}+\delta_{ac}h_{bd}+h_{ad}\delta_{bc}+\delta_{ad}h_{bc})\\
&+V_{ab,cd}+V_{ab,dc}\big].
\end{aligned}
\end{equation}
The lowest eigenvalue is the energy sought.

The 18 $s$ exponents are $0.004\times2.2^i$, and each $l$ from 1 to 6 has the 13 exponents $0.005(l+1)2.3^i$, with $i$ starting at 0. This gives $18\cdot19/2+6\cdot13\cdot14/2=717$ pairs. The $s$ set alone gives the neutral donor $-0.9999996\,\mathrm{Ry}^*$.

A common rescaling of all lengths is a further possible freedom. Replacing $\Psi(\mathbf r_1,\mathbf r_2)$ by $\eta^3\Psi(\eta\mathbf r_1,\eta\mathbf r_2)$ gives $E(\eta)=\eta^2\langle T\rangle+\eta\langle V\rangle$, with its minimum at $\eta=-\langle V\rangle/(2\langle T\rangle)$. The computed $\langle T\rangle=1.055442$ and $\langle V\rangle=-2.110885\,\mathrm{Ry}^*$ put $\eta$ within $10^{-6}$ of 1, so rescaling this wavefunction gains nothing of interest. That shows a well-placed scale; it does not show that the angular expansion is complete.

\section{What each kind of correlation contributes}

Diagonalisation with partial waves up to $l_{\max}$ gives these bindings:
\begin{center}
\begin{tabular}{cc}
$l_{\max}$ & binding ($\mathrm{Ry}^*$)\\
0 & 0.028990\\
1 & 0.053165\\
2 & 0.054870\\
3 & 0.055242\\
4 & 0.055366\\
5 & 0.055418\\
6 & 0.055443
\end{tabular}
\end{center}
Separate radii alone bind the second electron, with about half the final energy. The $l=1$ pairs, which let the electrons prefer opposite sides of the core, supply most of the rest.

Higher waves come in slowly, and a scaling argument shows why. At large $l$ the component $r_<^l/r_>^{l+1}$ of the repulsion is concentrated where $|r_1-r_2|\sim r/l$. In second-order perturbation theory the squared coupling gains one factor $1/l$ from this width and another from the average of $P_l^2$. The excitation energy, of order $l^2/r^2$, divides by $l^2$. The increments therefore fall as $l^{-4}$; $(l+\frac12)^{-4}$ has the same leading behaviour. Attaching this tail to the last increment,
\begin{equation}
0.000025\times6.5^4\sum_{l=7}^\infty\frac1{(l+\frac12)^4}\approx0.000025\times1.72=0.000043 ,
\end{equation}
raises the binding to $0.055486\,\mathrm{Ry}^*$. This is an estimate and no longer a bound. The computed increments do not yet follow the law exactly: increment times $(l+\frac12)^4$ still falls from about 0.048 at $l=5$ to 0.045 at $l=6$. Higher powers of $1/l$ and the finite radial sets can both cause this; they were not separated.

\section{A calculation with the distance built in}

The slow convergence comes from describing $r_{12}$ through angles. A Hylleraas function contains $r_{12}$ itself and so gives an independent value. Let $s=r_1+r_2$, $t=r_1-r_2$, $u=r_{12}$ and
\begin{equation}
\psi=e^{-\zeta s}\sum_{i+2j+k\le8}C_{ijk}\,s^it^{2j}u^k .
\end{equation}
With $\hat{\mathbf u}=(\mathbf r_1-\mathbf r_2)/u$ and subscripts for derivatives, the gradients are
\begin{equation}
\nabla_1\psi=(\psi_s+\psi_t)\hat{\mathbf r}_1+\psi_u\hat{\mathbf u},\qquad
\nabla_2\psi=(\psi_s-\psi_t)\hat{\mathbf r}_2-\psi_u\hat{\mathbf u}.
\end{equation}
The cosine rule gives
\begin{equation}
c_1=\hat{\mathbf r}_1\!\cdot\hat{\mathbf u}=\frac{u^2+st}{u(s+t)},\qquad
c_2=-\hat{\mathbf r}_2\!\cdot\hat{\mathbf u}=\frac{u^2-st}{u(s-t)} .
\end{equation}
Half the sum of the squared gradients is $\psi_s^2+\psi_t^2+\psi_u^2+\psi_u\psi_s(c_1+c_2)+\psi_u\psi_t(c_1-c_2)$, where
\begin{equation}
c_1+c_2=\frac{2s(u^2-t^2)}{u(s^2-t^2)},\qquad c_1-c_2=\frac{2t(s^2-u^2)}{u(s^2-t^2)} .
\end{equation}
The volume element is proportional to $r_1r_2u\,dr_1dr_2du$, hence to $w\,ds\,dt\,du$ with $w=u(s^2-t^2)$. Since $1/r_1+1/r_2=4s/(s^2-t^2)$, the energy is $E=\int F\,ds\,dt\,du\big/\!\int w\psi^2\,ds\,dt\,du$ with
\begin{equation}
\begin{aligned}
F={}&w(\psi_s^2+\psi_t^2+\psi_u^2)+2\psi_u\big[s(u^2-t^2)\psi_s+t(s^2-u^2)\psi_t\big]\\
&+(s^2-t^2-4Zsu)\psi^2 .
\end{aligned}
\end{equation}
Because $\psi$ is even in $t$, the range $0\le t\le u\le s$ suffices.

Gauss quadrature and diagonalisation, with the best of five values of $\zeta$ between 0.45 and 0.85, give a binding of $0.055500\,\mathrm{Ry}^*$. This too is a variational lower bound, apart from rounding. The extrapolated Gaussian result is smaller by $1.4\times10^{-5}\,\mathrm{Ry}^*$, or 0.03\% of the binding. The finite radial sets at $l>0$ are a plausible source of that difference, but this was not isolated. Both roads support $0.0555\,\mathrm{Ry}^*$.

The value belongs to $Z=1$. For $Z=2$ the Hylleraas energy, with $\zeta$ between 1.6 and 2.4, is $-5.80745\,\mathrm{Ry}^*$. The one-electron ion has $-Z^2=-4\,\mathrm{Ry}^*$, so the second electron of a true double donor is bound by $1.807\,\mathrm{Ry}^*$. There it leaves behind a charged core; in D$^-$ it leaves a neutral one.

\section{A nitrogen donor in 4H-SiC}

For nitrogen on the hexagonal site, take rough masses $0.58$, $0.31$ and $0.33\,m_e$ along the valley axes and $\varepsilon=10$. A spherical state has equal $\langle p_x^2\rangle$, $\langle p_y^2\rangle$ and $\langle p_z^2\rangle$, so it feels the mean inverse mass:
\begin{equation}
\frac{m^*}{m_e}=\frac{3}{1/0.58+1/0.31+1/0.33}=0.376 .
\end{equation}
Then $\mathrm{Ry}^*=13606\times0.37593/10^2=51.15$ meV and $a^*=0.0529\times10/0.3759=1.41$ nm. The second electron is bound by $0.0555\times51.15=2.84$ meV.

The state is large. Its rms electron radius is $3.45\,a^*=4.9$ nm. Far out, the last electron sees a neutral centre and decays as $e^{-\kappa r}/r$ with $\kappa a^*=\sqrt{0.0555}$, so $1/\kappa=6.0$ nm for the mean mass. At $10^{16}$ donors per cm$^3$ the spacing $N^{-1/3}=46$ nm is 7.8 decay lengths. Donors placed at random nearly always have a closer neighbour: the mean nearest distance is $0.554N^{-1/3}=26$ nm, or 4.3 decay lengths, where $e^{-\kappa r}$ is still only 0.014. Charged neighbours reach further: one elementary charge 46 nm away shifts an electron's energy by 3.1 meV. The band edge at the donor shifts almost equally, so the level measured from there moves little. The neighbour's field at the donor is nevertheless about 670 V/cm, and a positive neighbour leaves a barrier only about 22 nm wide, through which the second electron can tunnel towards it. The energy needed to take the electron far away, however, changes by more than the binding itself. For release to distant places the isolated value is therefore a reasonable start only where charged centres are much rarer than this.

The real neutral donor is roughly 60 meV deep, not 51 meV. To size a possible failure of the Coulomb potential near the core, assign the whole difference to it. Adding a well $-v\,e^{-r^2/b^2}$ for each electron, with $v$ fitted to 60 meV at the isotropic mass, raises the D$^-$ binding to 3.21 meV for $b=0.2$ nm and 3.26 meV for $b=0.3$ nm. Of the corrections to the isolated centre sized here this is the largest, about 15\% for these short ranges; a wider well fitted to the same neutral depth gives more. Anisotropy matters less. In a smaller Gaussian basis ($10s\,7p\,5d$) the isotropic binding is 2.81 meV. The three masses give 2.84 meV with both electrons in one valley and 2.90 meV with them in valleys rotated by $60^\circ$, intervalley coupling neglected. This basis misses about 0.03 meV of the isotropic binding, and it describes the deformed, diffuse state less well than the spherical one, so both anisotropic values can be low by more than that. They show only that the effect is of the order of 0.1 meV. SiC is also polar. For a rough phonon energy of 120 meV the polaron radius $\sqrt{\hbar^2/(2m^*\hbar\omega)}$ is 0.92 nm, not small beside $a^*$, so static screening is doubtful close to the core. The effect on the binding is not estimated here and need not be small. These estimates are separate and should not be added into a prediction.

Temperature and field both limit the use of this centre. The binding equals $kT$ at 33 K, but the centre can empty far below that, because the band offers so many states. At 4.2 K, $kT=0.362$ meV. Suppose the neutral ground level has spin degeneracy 2 only and D$^-$ has 1. For nondegenerate free electrons of density $n$ and band density of states $N_c$, the ratio of negative to neutral centres is $\frac12(n/N_c)e^{E_b/kT}$. With three valleys $N_c=3.04\times10^{16}$ cm$^{-3}$, and equal numbers require
\begin{equation}
n=2N_ce^{-E_b/kT}=2.4\times10^{13}\ \mathrm{cm}^{-3}.
\end{equation}
Donors 60 meV deep do not release such a density thermally at 4.2 K. Light or injection must supply the electrons, and the ratio then assumes that they exchange with the neutral and negative centres fast enough to stay in balance with them. At this same density the ratio has fallen to about 0.01 by 8 K. The required density is also sensitive to the binding: 3.26 meV instead of 2.84 meV lowers it to $7\times10^{12}$ cm$^{-3}$. Finally, equal numbers bring many charged centres. If light takes the electrons from the donors themselves, each D$^-$ leaves a positive donor elsewhere. At $10^{16}$ donors per cm$^3$ the few free electrons hardly count in the charge balance, so about a third of the donors are neutral, a third negative and a third positive. The spacing $N^{-1/3}$ of the charged ones is then 53 nm, and for random positions the mean distance to the nearest is 29 nm. One charge at these distances shifts an electron's energy by 2.7 and 4.9 meV if screening by the free electrons is ignored, so for release to distant places the isolated-centre estimate needs a lower donor density. That density cannot be lowered at will: if the donors alone supply the free electrons, it must stay above the required $n$.

In a field $\mathcal E$ the tunnelling exponent through a triangular barrier is
\begin{equation}
2\int_0^{E_b/e\mathcal E}\!\frac{\sqrt{2m^*(E_b-e\mathcal Ex)}}{\hbar}\,dx=\frac{4\kappa E_b}{3e\mathcal E},
\end{equation}
which is 63 at 100 V/cm with the mean mass. At fixed binding it grows as the square root of the mass along the field, so the three axial masses give values from about 58 to 79. At $\kappa E_b/e\approx4.7$ kV/cm the field takes the whole binding energy over one decay length. The exponent is then only $4/3$ and no longer promises slow escape. Neither number is a safe operating field: free electrons heated by the field can also knock the second electron out by impact, and that process is not estimated here.
